# Designing Brandt's Fourier iteration for the Ginzburg-Landau vortex lattice: a program that tests the result

```python
# Result under test: a Fourier iteration solves the Ginzburg-Landau (GL) vortex
# lattice; the virial theorem gives H = <w - w^2 + 2 B^2> / (2 Bbar); and the
# field variance tends to 0.00371 Phi0^2/lambda^4 for b -> 0 with b kappa^2 >> 1.
# Symbols: w = |psi|^2, B = local induction, Bbar = its mean, b = Bbar/Bc2,
# Q = supervelocity, kappa = lambda/xi, g = |grad w|^2/(4 kappa^2 w).
# Reduced units: length lambda, induction sqrt(2) Bc, energy density Bc^2/mu0,
# so that Bc2 = kappa and Phi0 = 2 pi/kappa.
from types import SimpleNamespace
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.fft import fft2, ifft2
from scipy.integrate import trapezoid

TRIANGULAR = (0.5, np.sqrt(3) / 2)   # second lattice vector / lattice spacing
SQUARE = (0.0, 1.0)


def solve_lattice(kappa, b, N, shape=TRIANGULAR, free_phase=True,
                  tol=1e-10, max_iter=4000):
    """Iterate the GL equations on an odd N x N grid; vortex at the origin."""
    Bbar = b * kappa
    area = 2 * np.pi / (kappa * Bbar)
    a = np.sqrt(area / shape[1])
    index = np.rint(np.fft.fftfreq(N, 1.0 / N))
    m, n = np.meshgrid(index, index, indexing="ij")
    kx = 2 * np.pi * m / a
    ky = 2 * np.pi * (n - shape[0] * m) / (shape[1] * a)
    k2 = kx**2 + ky**2
    inv_k2 = np.where(k2 > 0, 1 / np.where(k2 > 0, k2, 1.0), 0.0)
    inside = k2 <= (np.pi * (N - 1) / a)**2 * (1 + 1e-12)
    keep = inside.astype(float)                  # 1 for retained modes, else 0
    half = np.exp(1j * np.pi * (m + n) / N)      # grid is shifted by half a step
    to_origin = np.conj(half)
    grad = 1j * kx - ky                          # real part d/dx, imaginary d/dy

    # Abrikosov solution: supplies the singular part of the supervelocity
    sign = np.where((m + n + m * n) % 2 == 0, 1.0, -1.0)
    wA_c = sign * np.exp(-k2 * area / (8 * np.pi)) * half * N**2
    wA = ifft2(wA_c).real
    grad_wA = ifft2(grad * wA_c)
    QAx = grad_wA.imag / (2 * kappa * wA)
    QAy = -grad_wA.real / (2 * kappa * wA)

    start = (1 - b) * wA if b > 0.5 else wA / (wA + 4 * b)
    floor = 0.01 * (1 - b) * start               # guards early iterations only
    w_c = fft2(start) * keep
    w_c[0, 0] -= np.sum(w_c * to_origin).real
    b_c = np.zeros((N, N), complex)
    chi_c = np.zeros((N, N), complex)
    relax = 2 * kappa**2 / (k2 + 2 * kappa**2) * keep
    converged = False
    for iteration in range(1, max_iter + 1):
        w_before = w_c
        w = np.maximum(ifft2(w_c).real, floor)
        grad_w = ifft2(grad * w_c)
        Q_smooth = ifft2(grad * (chi_c - 1j * b_c * inv_k2))
        Qx, Qy = QAx + Q_smooth.real, QAy + Q_smooth.imag
        q2 = Qx**2 + Qy**2
        g = (grad_w.real**2 + grad_w.imag**2) / (4 * kappa**2 * w)
        scale = np.mean(w - w * q2 - g) / np.mean(w**2)
        scale = min(max(scale, 0.5), 2.0)
        w, g, w_c = w * scale, g * scale, w_c * scale

        w_new = fft2(2 * w - w**2 - w * q2 - g) * relax
        w_new[0, 0] -= np.sum(w_new * to_origin).real     # w = 0 at the vortex
        jx_c, jy_c = fft2(w * Qx), fft2(w * Qy)
        curl_c = 1j * (kx * jy_c - ky * jx_c)
        div_c = 1j * (kx * jx_c + ky * jy_c) * keep
        step_b = -(k2 * b_c + curl_c) * keep / (k2 + np.mean(w))
        error = max(np.linalg.norm(w_new - w_before) / np.linalg.norm(w_new),
                    np.linalg.norm(step_b) / np.linalg.norm(b_c + step_b))
        if error < tol:
            converged = True
            break
        w_c = w_new
        b_c = b_c + step_b
        if free_phase:
            chi_c = chi_c + div_c * inv_k2 / (0.6 * w.max())
    assert converged, ("no convergence", kappa, b, N, error)
    grid_mismatch = abs(scale - 1)               # vanishes on an infinitely fine grid
    assert grid_mismatch < 5e-3, ("grid too coarse", kappa, b, N, grid_mismatch)

    B = Bbar + ifft2(b_c).real
    longitudinal = np.sqrt(np.sum(abs(div_c)**2 * inv_k2)
                           / np.sum(abs(jx_c)**2 + abs(jy_c)**2))

    def series(coefficients, x, y):
        """Explicit Fourier sum at an arbitrary point."""
        v = y / (shape[1] * a)
        u = x / a - shape[0] * v
        wave = np.exp(2j * np.pi * (m * u + n * v))
        return np.sum(coefficients * to_origin * wave).real / N**2

    return SimpleNamespace(
        w=w, B=B, Qx=Qx, Qy=Qy, q2=q2, w_c=w_c, b_c=b_c, a=a, area=area,
        Bbar=Bbar, N=N, iterations=iteration, series=series,
        longitudinal=longitudinal, grid_mismatch=grid_mismatch,
        F=np.mean(0.5 * (1 - w)**2 + g + w * q2 + B**2),
        H=np.mean(w - w**2 + 2 * B**2) / (2 * Bbar),
        variance=np.mean((B - Bbar)**2) * kappa**2 / (4 * np.pi**2))


# ---------- worked example and its local tests ----------
kappa, b, lam = 5.0, 0.1, 100e-9
N = 45
ex = solve_lattice(kappa, b, N, tol=1e-11)

# amplitude equation and Ampere's law from finite differences of the series
h = 2e-3 / kappa
worst_gl = worst_ampere = 0.0
for i, j in [(3, 2), (10, 4), (20, 15)]:
    u, v = (i + 0.5) / N, (j + 0.5) / N
    x, y = ex.a * (u + 0.5 * v), ex.a * TRIANGULAR[1] * v
    around = [(x + h, y), (x - h, y), (x, y + h), (x, y - h)]
    f0 = np.sqrt(ex.series(ex.w_c, x, y))
    f_near = [np.sqrt(ex.series(ex.w_c, *p)) for p in around]
    laplacian = (sum(f_near) - 4 * f0) / h**2
    residual = -laplacian / kappa**2 + ex.q2[i, j] * f0 - f0 + f0**3
    worst_gl = max(worst_gl, abs(residual))
    B_near = [ex.series(ex.b_c, *p) for p in around]
    dBdx, dBdy = (B_near[0] - B_near[1]) / (2*h), (B_near[2] - B_near[3]) / (2*h)
    worst_ampere = max(worst_ampere, abs(dBdy + ex.w[i, j] * ex.Qx[i, j]),
                       abs(-dBdx + ex.w[i, j] * ex.Qy[i, j]))
assert worst_gl < 1e-5 and worst_ampere < 1e-5, (worst_gl, worst_ampere)

# circulation of Q round one vortex = enclosed flux - one flux quantum
loop = np.arange(-12, 12) % N
patch = np.ix_(loop, loop)
along1 = (ex.Qx * ex.a / N)[patch]
along2 = ((0.5 * ex.Qx + TRIANGULAR[1] * ex.Qy) * ex.a / N)[patch]
circulation = (trapezoid(along1[:, 0]) + trapezoid(along2[-1, :])
               - trapezoid(along1[:, -1]) - trapezoid(along2[0, :]))
enclosed = trapezoid(trapezoid(ex.B[patch])) * ex.area / N**2
quanta = (enclosed - circulation) * kappa / (2 * np.pi)
assert abs(quanta - 1) < 5e-3, quanta        # trapezoidal error of a coarse loop

# virial H against the derivative of the minimized energy
db = 0.001
up = solve_lattice(kappa, b + db, N, tol=1e-11)
down = solve_lattice(kappa, b - db, N, tol=1e-11)
H_derivative = 0.5 * (up.F - down.F) / (up.Bbar - down.Bbar)
assert abs(H_derivative / ex.H - 1) < 5e-5, (H_derivative, ex.H)

# divergence-free ansatz against the full solution; square against triangular
frozen = solve_lattice(kappa, b, N, free_phase=False, tol=1e-11)
assert frozen.longitudinal > 10 * ex.longitudinal, (frozen.longitudinal, ex.longitudinal)
assert frozen.F > ex.F - 1e-11, frozen.F - ex.F
square = solve_lattice(kappa, b, N, shape=SQUARE)
assert square.F > ex.F

# ---------- exact case kappa = 1/sqrt(2) ----------
kd = 1 / np.sqrt(2)
dual = solve_lattice(kd, 0.3, 33)
dual_B_error = np.max(abs(dual.B - kd * (1 - dual.w)))
assert abs(dual.H - kd) < 1e-6 and dual_B_error < 1e-6, (dual.H, dual_B_error)

# ---------- Abrikosov limit near Bc2 ----------
p, q = np.meshgrid(np.arange(-300, 301), np.arange(-300, 301))
norms = (p * p + p * q + q * q).ravel().astype(float)
beta_A = np.sum(np.exp(-2 * np.pi / np.sqrt(3) * norms))
near = solve_lattice(kappa, 0.99, 33)
M_near = near.Bbar - near.H
M_abrikosov = -(kappa - near.H) / ((2 * kappa**2 - 1) * beta_A)
assert abs(M_near / M_abrikosov - 1) < 0.02, (M_near, M_abrikosov)

# ---------- London constant ----------
radius = 0.75 * 300**2
norms = norms[(norms > 0) & (norms <= radius)]


def lattice_sum(shift, c):
    """Sum of 1/(shift + c*norm)^2 with the far part done as an integral."""
    tail = 2 * np.pi / np.sqrt(3) / (c * (shift + c * radius))
    return np.sum(1 / (shift + c * norms)**2) + tail


L2 = (mp.zeta(2, mp.mpf(1) / 3) - mp.zeta(2, mp.mpf(2) / 3)) / 9
closed_sum = float(6 * mp.zeta(2) * L2)
direct_sum = lattice_sum(0.0, 1.0)
assert abs(direct_sum / closed_sum - 1) < 1e-6
london = 3 * closed_sum / (64 * np.pi**4)

# ---------- GL variance as b falls, at very large kappa ----------
kappa_big = 1e4
b_list = np.array([0.0005, 0.001, 0.002, 0.004, 0.008])
runs = [solve_lattice(kappa_big, bb, size, tol=1e-9, max_iter=800)
        for bb, size in zip(b_list, [243, 175, 125, 91, 63])]
variances = np.array([r.variance for r in runs])


def extrapolate(bs, values):
    """Intercept of 1, b, b ln b, b ln^2 b through four points."""
    logs = np.log(bs)
    table = np.column_stack([np.ones(4), bs, bs * logs, bs * logs**2])
    return np.linalg.solve(table, values)[0]


limit_low = extrapolate(b_list[:4], variances[:4])
limit_high = extrapolate(b_list[1:], variances[1:])
assert np.all(np.diff(variances) < 0)
assert abs(limit_low / london - 1) < 0.01, (limit_low, london)

# screening at finite b*kappa^2: GL ratio against the London ratio
kappa_s, b_s = 20.0, 0.004
screened = solve_lattice(kappa_s, b_s, 91, tol=1e-9)
ratio_gl = screened.variance / variances[3]
c_s = 4 * np.pi * b_s * kappa_s**2 / np.sqrt(3)
ratio_london = lattice_sum(1.0, c_s) / lattice_sum(0.0, c_s)
assert abs(ratio_gl / ratio_london - 1) < 0.03, (ratio_gl, ratio_london)

# ---------- printed numbers ----------
phi0 = constants.h / (2 * constants.e)
unit_B = phi0 * kappa / (2 * np.pi * lam**2)
B_core = ex.Bbar + ex.series(ex.b_c, 0.0, 0.0)
B_min = ex.Bbar + ex.series(ex.b_c, ex.a / 2, ex.a / (2 * np.sqrt(3)))
assert B_min <= ex.B.min() + 1e-9 and B_core >= ex.B.max() - 1e-9
rms = np.sqrt(ex.variance)
coarsest = max(r.grid_mismatch for r in runs)
print(f"Example: lambda = {lam*1e9:.0f} nm, kappa = {kappa:.0f}, b = {b}, grid {N}x{N}")
print(f"flux quantum Phi0 = {phi0:.6e} Wb")
print(f"Phi0/lambda^2 = {phi0/lam**2*1e3:.3f} mT")
print(f"field unit sqrt(2) Bc = {unit_B*1e3:.3f} mT")
print(f"Bc2 = {kappa*unit_B*1e3:.2f} mT")
print(f"mean induction Bbar = {ex.Bbar*unit_B*1e3:.3f} mT")
print(f"vortex spacing = {ex.a*lam*1e9:.2f} nm")
print(f"iterations = {ex.iterations}")
print(f"scale factor minus 1 at convergence = {ex.grid_mismatch:.1e}")
print(f"mean |psi|^2 = {np.mean(ex.w):.6f}")
print(f"energy F = {ex.F:.8f} Bc^2/mu0")
print(f"virial H = {ex.H:.7f} reduced units")
print(f"H from dF/dBbar = {H_derivative:.7f} reduced units")
print(f"mu0 H = {ex.H*unit_B*1e3:.3f} mT")
print(f"H = {ex.H*unit_B/constants.mu_0:.1f} A/m")
print(f"mu0 M = {(ex.Bbar-ex.H)*unit_B*1e3:.4f} mT")
print(f"field at vortex core = {B_core*unit_B*1e3:.3f} mT")
print(f"minimum field = {B_min*unit_B*1e3:.3f} mT")
print(f"rms field width = {rms*phi0/lam**2*1e3:.4f} mT")
print(f"variance = {ex.variance:.6f} Phi0^2/lambda^4")
print(f"largest amplitude-equation residual = {worst_gl:.1e}")
print(f"largest Ampere residual = {worst_ampere:.1e} reduced units")
print(f"flux quanta from circulation = {quanta:.5f}")
print(f"longitudinal current fraction, div Q = 0: {frozen.longitudinal:.2e}")
print(f"longitudinal current fraction, full: {ex.longitudinal:.2e}")
print(f"energy excess of div Q = 0: {frozen.F-ex.F:.1e} Bc^2/mu0")
print(f"variance with div Q = 0: {frozen.variance:.6f} Phi0^2/lambda^4")
print(f"energy excess of square lattice: {square.F-ex.F:.3e} Bc^2/mu0")
print(f"kappa = 1/sqrt(2), b = 0.3: H/Bc2 = {dual.H/kd:.9f}")
print(f"  largest error of B = kappa(1-w): {dual_B_error:.1e} reduced units")
print(f"Abrikosov beta_A = {beta_A:.6f}")
print(f"kappa = 5, b = 0.99: M = {M_near:.4e}, Abrikosov {M_abrikosov:.4e} reduced")
print(f"lattice sum: closed {closed_sum:.6f}, direct {direct_sum:.6f}")
print(f"London variance limit = {london:.7f} Phi0^2/lambda^4")
print(f"London rms limit = {np.sqrt(london):.6f} Phi0/lambda^2")
print(f"GL variance at kappa = {kappa_big:.0f}, in Phi0^2/lambda^4:")
for bb, r in zip(b_list, runs):
    print(f"  b = {bb:.4f}: {r.variance:.7f} (grid {r.N}, {r.iterations} iterations)")
print(f"largest scale factor departure from 1 in these runs = {coarsest:.1e}")
print(f"extrapolated to b = 0, four lowest b: {limit_low:.6f} Phi0^2/lambda^4")
print(f"extrapolated to b = 0, four highest b: {limit_high:.6f} Phi0^2/lambda^4")
print(f"screening ratio, kappa = 20, b = 0.004: GL {ratio_gl:.4f}, London {ratio_london:.4f}")
print("checks complete")
```

It prints:

```
Example: lambda = 100 nm, kappa = 5, b = 0.1, grid 45x45
flux quantum Phi0 = 2.067834e-15 Wb
Phi0/lambda^2 = 206.783 mT
field unit sqrt(2) Bc = 164.553 mT
Bc2 = 822.76 mT
mean induction Bbar = 82.276 mT
vortex spacing = 170.35 nm
iterations = 52
scale factor minus 1 at convergence = 7.4e-09
mean |psi|^2 = 0.835939
energy F = 0.37997353 Bc^2/mu0
virial H = 0.5958864 reduced units
H from dF/dBbar = 0.5958871 reduced units
mu0 H = 98.055 mT
H = 78029.6 A/m
mu0 M = -15.7784 mT
field at vortex core = 103.583 mT
minimum field = 75.774 mT
rms field width = 6.8259 mT
variance = 0.001090 Phi0^2/lambda^4
largest amplitude-equation residual = 4.6e-07
largest Ampere residual = 2.5e-07 reduced units
flux quanta from circulation = 0.99951
longitudinal current fraction, div Q = 0: 4.23e-04
longitudinal current fraction, full: 1.18e-11
energy excess of div Q = 0: 6.8e-09 Bc^2/mu0
variance with div Q = 0: 0.001090 Phi0^2/lambda^4
energy excess of square lattice: 8.368e-04 Bc^2/mu0
kappa = 1/sqrt(2), b = 0.3: H/Bc2 = 1.000000000
  largest error of B = kappa(1-w): 1.6e-10 reduced units
Abrikosov beta_A = 1.159595
kappa = 5, b = 0.99: M = -8.6488e-04, Abrikosov -8.6475e-04 reduced
lattice sum: closed 7.711146, direct 7.711146
London variance limit = 0.0037107 Phi0^2/lambda^4
London rms limit = 0.060916 Phi0/lambda^2
GL variance at kappa = 10000, in Phi0^2/lambda^4:
  b = 0.0005: 0.0035890 (grid 243, 44 iterations)
  b = 0.0010: 0.0035075 (grid 175, 44 iterations)
  b = 0.0020: 0.0033784 (grid 125, 44 iterations)
  b = 0.0040: 0.0031812 (grid 91, 44 iterations)
  b = 0.0080: 0.0028941 (grid 63, 43 iterations)
largest scale factor departure from 1 in these runs = 7.8e-05
extrapolated to b = 0, four lowest b: 0.003711 Phi0^2/lambda^4
extrapolated to b = 0, four highest b: 0.003712 Phi0^2/lambda^4
screening ratio, kappa = 20, b = 0.004: GL 0.8710, London 0.8734
checks complete
```
